\section*{Why electron affinities do not fix a band offset}

\section{The result}

The electron affinity of a crystal is a property of the crystal together with one of its surfaces. Anderson's rule, which takes the conduction-band offset between crystals $A$ and $B$ to be $\chi_A-\chi_B$, therefore has no unique value for a given pair. What holds instead, for ions held in place and bands that are flat near the junction, is
\begin{equation}
\Delta E_c\equiv E_{c,B}-E_{c,A}
=\chi_A-\chi_B+4\pi\int z\,\Delta n(z)\,dz ,
\label{main}
\end{equation}
where $\Delta n=n_{AB}-n_A-n_B$ is the electron density of the joined system minus the densities of the two free half crystals, averaged over planes parallel to the interface, and $z$ runs from $A$ to $B$. Atomic units are used in the algebra. All energies are those of an electron, so more electrons on the right raise the energy on the right.

In the model pair worked out below, Anderson's rule gives offsets from 0.81 to 0.87 eV, depending on which facets supply the affinities. The joined crystals have an offset of 0.53 eV for both orientations studied.

\section{The belief and its appeal}

The belief is that $\chi$ belongs to a crystal as its band gap does. If so, two numbers measured on separate crystals fix the offset. The rule is also consistent for a chain of materials, since $(\chi_A-\chi_B)+(\chi_B-\chi_C)=\chi_A-\chi_C$. The vacuum seems to provide the common zero that makes the comparison legitimate.

There is a common zero, but it lies far from a finite neutral crystal. An affinity is measured from the level $V_{\rm vac}(f)$ just outside a facet $f$, at a distance large compared with the atomic spacing and small compared with the width of the facet. That level differs from facet to facet.

\section{What an affinity contains}

Let $\bar V_X$ be the mean potential energy of an electron deep inside crystal $X$, and $c_X$ the conduction edge measured from that mean. A calculation for the infinite crystal gives $c_X$, but it does not place $\bar V_X$ relative to a vacuum, because an infinite crystal has no outside. By definition,
\begin{equation}
\chi_X(f)=V_{\rm vac}(f)-\bar V_X-c_X .
\label{chi}
\end{equation}

The surface enters through the first difference. Let $n(z)$ be a plane-averaged excess of electrons that is localized and neutral, $\int n\,dz=0$. Poisson's equation for the electron energy is $V''=-4\pi n$. With no field on the left, one integration gives
\begin{equation}
V'(z)=-4\pi N(z),\qquad N(z)=\int_{-\infty}^{z}n(z')\,dz' .
\end{equation}
A second integration, by parts, gives
\begin{align}
V(\infty)-V(-\infty)
&=-4\pi\int N\,dz\nonumber\\
&=-4\pi\bigl[zN\bigr]_{-\infty}^{\infty}+4\pi\int z\,n\,dz
=4\pi\int z\,n\,dz .
\label{step}
\end{align}
The boundary term vanishes because $N$ is zero on both sides of a localized neutral layer. Electrons that spill out of a surface thus raise the level outside it and increase the affinity. Different facets arrange their surface electrons differently.

For two facets of one crystal whose interior is free of field, $\bar V_X$ and $c_X$ cancel:
\begin{equation}
\chi_X(f)-\chi_X(g)=V_{\rm vac}(f)-V_{\rm vac}(g).
\end{equation}
This does not permit perpetual motion. An electron taken out through $f$ and back in through $g$ must cross the fringing field between the two outside regions. The work done there cancels the difference in the surface steps, since an electrostatic field does no net work on a closed path. In a finite insulating crystal without free carriers, unequal facet dipoles also produce a weak field inside, and part of the cancelling work is done there.

Suppose now that each affinity may come from either of two facets. The largest Anderson offset is $\max\chi_A-\min\chi_B$ and the smallest is $\min\chi_A-\max\chi_B$. Their difference is
\begin{equation}
|\chi_A(f)-\chi_A(g)|+|\chi_B(f)-\chi_B(g)| .
\label{spread}
\end{equation}
If the same facet is used for both crystals, the prediction changes by $[\chi_A(f)-\chi_A(g)]-[\chi_B(f)-\chi_B(g)]$, which can be small even when each bracket is not. Matching the facets may hide the ambiguity, but it does not make the prediction right.

\section{What happens on joining}

Take a mean-field description in which an electron feels fixed ionic potentials and the Hartree potential of the density. Let $V_A$ be the potential of the free half crystal $A$, with its own outside level as zero, and define $V_B$ likewise. Ionic potentials add, and the Hartree potential is linear in the density. With the ions held in place,
\begin{equation}
V_{AB}=V_A+V_B+W,\qquad W''=-4\pi\,\Delta n ,
\end{equation}
up to a common constant. Deep inside $A$ the potential $V_B$ is zero, and deep inside $B$ the potential $V_A$ is zero. By Eq.~(\ref{chi}) with the outside level at zero, the mean of $V_X$ inside $X$ is $-\chi_X-c_X$. The conduction edges in the joined system are therefore
\begin{align}
E_{c,A}&=(-\chi_A-c_A)+W_A+c_A=-\chi_A+W_A,\\
E_{c,B}&=(-\chi_B-c_B)+W_B+c_B=-\chi_B+W_B,
\end{align}
where $W_A$ and $W_B$ are the values of $W$ deep inside the two crystals. Subtracting, and using Eq.~(\ref{step}) for $W_B-W_A$, gives Eq.~(\ref{main}). The derivation needs $\Delta n$ to be neutral and confined to the interface region. A local exchange-correlation potential can be included in $c_X$, provided $\bar V_X$ is the mean of the electrostatic potential alone.

It is tempting to say that the surface dipoles are simply absent after joining. Equation~(\ref{main}) is more precise. If the two free-surface densities survived unchanged and merely added, $\Delta n$ would vanish and Anderson's rule would be exact. The rule fails because electrons that faced a vacuum now face another crystal and rearrange. The integral removes the part of each surface dipole that does not survive and adds whatever dipole the interface creates.

The same algebra covers a metal $M$ against a semiconductor $S$. Replace $c_A$ by the metal's Fermi energy measured from its mean potential, and $\chi_A$ by the work function $\Phi_M$. The electron barrier is then $\Phi_M-\chi_S+4\pi\int z\,\Delta n\,dz$, with $z$ from metal to semiconductor. Without the integral this is the Schottky--Mott rule, and it fails for the same reason. The integral covers the neutral interface region; a depletion layer, which is much wider, must be treated separately.

\section{An offset found without a vacuum}

For a restricted class of interfaces the offset can be found from the bulk alone. Let $A$ and $B$ be isovalent and share one unstrained lattice, and let $H$ be the crystal with the average ionic potential. In $H$, replace one atomic row parallel to the interface (in three dimensions, one atomic plane) by $A$, then by $B$. Let $\delta n$ be the difference of the two plane-averaged densities. It is neutral and, in a lattice with inversion symmetry, even in $z$, so it has no dipole. Its potential $v$ vanishes on both sides. Two integrations by parts give
\begin{align}
\int v\,dz&=\bigl[zv\bigr]-\int z\,v'\,dz
=-\Bigl[\tfrac12z^2v'\Bigr]+\tfrac12\int z^2v''\,dz\nonumber\\
&=-2\pi\int z^2\,\delta n\,dz ,
\end{align}
where the brackets vanish because $v$ and $v'$ do.

Fill a half space with such rows at spacing $d$. To first order in the difference between the crystals, their responses add. The mean over one spacing of $\sum_j v(z-jd)$, deep inside, is $\int v\,dz/d$. Adding the mean $\bar u_A-\bar u_B$ of the short-range ionic potentials, one finds
\begin{equation}
\bar V_A-\bar V_B=\bar u_A-\bar u_B-\frac{2\pi}{d}\int z^2\,\delta n\,dz .
\label{bulk}
\end{equation}
No free surface enters this expression.

Its dependence on orientation follows from symmetry. Let $\delta\rho(\mathbf r)$ be the response to replacing a single atom, and assume that it decays fast enough to have a second moment. With $S$ the interface area per atom and $\Omega=Sd$ the volume per atom,
\begin{equation}
\frac1d\int z^2\delta n\,dz
=\frac1\Omega\int(\hat{\mathbf n}\cdot\mathbf r)^2\,\delta\rho\,d^3r
=\frac1\Omega\sum_{ij}\hat n_i\hat n_jQ_{ij},
\end{equation}
where $Q_{ij}=\int r_ir_j\,\delta\rho\,d^3r$ and $\hat{\mathbf n}$ is the interface normal. In a square lattice, a quarter turn leaves $\delta\rho$ unchanged. It exchanges $Q_{xx}$ with $Q_{zz}$ and reverses $Q_{xz}$, so $Q_{xx}=Q_{zz}$ and $Q_{xz}=0$. The sum equals $Q_{xx}$ for every normal in the plane. Cubic symmetry does the same in three dimensions.

The next correction is of third order. Write $A=H+\lambda$ and $B=H-\lambda$. Reversing $\lambda$ exchanges the crystals, which amounts to turning the structure around, and the step changes sign. It is odd in $\lambda$ and has no second-order term. The argument does not cover polar or heterovalent interfaces, strained ones, or a metal contact.

\section{A worked pair}

The model has a square lattice of constant $a=4$ \AA\ and two electrons per atom. Electrons move in the plane, and their charge is spread uniformly over 3 \AA\ in the third direction. Such layers are stacked without gaps, so the potential does not vary in that direction. Each atom attracts them by a well $-U\exp(-r^2/2s^2)$ with $s=1$ \AA, where $U=17$ eV in $A$ and 14 eV in $B$. Identical Gaussian ion charges of width 0.75 \AA\ neutralize the electrons. The Hartree potential is self-consistent; exchange and correlation are left out. The ions stay on lattice sites, at surfaces and interfaces alike.

The bulk gaps are 3.88 eV in $A$ and 3.14 eV in $B$, and the conduction edges lie at $c_A=3.570$ eV and $c_B=3.507$ eV above the mean potentials. These values are for a plane-wave cutoff of 45 eV; doubling it lowers the gaps by up to 0.02 eV and the conduction edges by less than 0.01 eV. Slabs with clean surfaces give these affinities (differences quoted below were taken before rounding; raising the cutoff to 70 eV lowers the values for $A$ by about 0.003 eV and those for $B$ by about 0.001 eV, and moves the facet differences by less than 0.001 eV):
\begin{center}
\begin{tabular}{lcc}
Facet & $\chi_A$ (eV) & $\chi_B$ (eV)\\
(10) & 2.879 & 2.039\\
(11) & 2.846 & 2.008
\end{tabular}
\end{center}
Each crystal has a larger affinity on (10), by 0.032 eV for $A$ and 0.031 eV for $B$; a denser sampling of wave vectors along the surface moves these differences by about 0.001 eV or less. Equation~(\ref{spread}) gives a spread of $0.032+0.031=0.063$ eV. The extremes are
\begin{align}
\chi_A(10)-\chi_B(11)&=0.870\ {\rm eV},\\
\chi_A(11)-\chi_B(10)&=0.807\ {\rm eV}.
\end{align}

With matched facets the two predictions are 0.840 and 0.838 eV. Their difference of 0.0016 eV is small beside the spread. It stays near 0.0017 eV at a cutoff of 70 eV or with denser wave-vector sampling, although single affinities move by as much: changing the $B$(11) slab from 9 to 11 rows and the plane-wave cutoff from 45 to 60 eV moves its affinity by 0.0015 eV. In this pair, the facet dependence shows when facets are mixed and nearly cancels when they are matched.

The joined crystals give $\bar V_A-\bar V_B=-0.593$ eV for (10) and $-0.594$ eV for (11). For (10), hence,
\begin{equation}
\Delta E_c=c_B-c_A-(\bar V_A-\bar V_B)
=3.507-3.570+0.593\simeq0.53\ {\rm eV},
\end{equation}
or 0.0195 hartree. The two orientations differ by 0.0003 eV, while thicker slabs and a larger basis lower both offsets together by about 0.002 eV and leave their difference near 0.0004 eV. Matched affinities thus agree with each other and are both wrong by 0.31 eV. The error is nearly the same for both orientations, so comparing the two matched predictions cannot reveal it.

Equation~(\ref{main}) accounts for the gap. For (10), the charge moment, integrated in real space, contributes $-0.309$ eV, and $0.840-0.309=0.531$ eV. The relation was tested for both orientations against the separately aligned potentials and holds to 0.00002 eV. The size of the rearrangement follows from $e^2/4\pi\epsilon_0=14.40$ eV\,\AA:
\begin{equation}
\int z\,\Delta n\,dz=\frac{-0.309}{4\pi(14.40)}
=-0.0017\ \text{\AA}^{-1}.
\end{equation}
The (10) interface has $4\times3=12$ \AA$^2$ per atom, so the moment is $-0.02$ electron \AA\ per interface atom. That equals a shift of two electrons by 0.01 \AA\ toward $A$, relative to the superposed free surfaces.

The bulk route of Eq.~(\ref{bulk}) gives the step independently. The integral of one well over the plane is $-2\pi s^2U$, so the short-range part is
\begin{equation}
\bar u_A-\bar u_B=-\frac{2\pi(1)^2(17-14)}{4^2}=-1.178\ {\rm eV}.
\end{equation}
Substituting single rows gives a total step of $-0.600$ eV for both orientations, so the electron response supplies $+0.578$ eV. The sign is that of screening: the deeper wells draw electrons inward, the second moment of $\delta n$ is negative, and the energy in $A$ rises. The result lies within 0.007 eV of the joined calculation; the test allowed 0.03 eV for the higher-order response. For (10), a cutoff of 70 eV with five rows per slab moves each of the two steps by less than 0.005 eV and their difference by less than 0.001 eV.

\section{Beside real junctions}

The gaps are in the rough range of wide-gap semiconductors such as ZnSe, whose gap is near 2.7 eV. The model affinities are low beside the roughly 4 eV of that material, and the lattice is not its lattice. Reconstruction and adsorbates can move real affinities by tenths of an electronvolt, so the facet difference of 0.03 eV for clean, unrelaxed model surfaces should not be taken as typical. Real junctions also break the assumption of fixed ions. Moving the end row of $B$ by 0.1 \AA\ into $B$, with all else held fixed, changes the $B$(11) affinity by 0.001 eV but the joined (11) offset by 0.02 eV. The same displacement at the (10) interface changes its offset by 0.04 eV. The near independence from orientation therefore need not survive relaxation, even when the atoms move by equal amounts. Light doping matters less on this scale: for $10^{17}$ cm$^{-3}$, relative permittivity 9 and a band bending of 0.5 eV, the peak depletion field is 0.14 MV/cm, or 0.014 eV across 1 nm. Heavy doping does matter: at $10^{19}$ cm$^{-3}$, with the other values unchanged, the bands bend by 0.13 eV in the first nanometre. The omission of exchange also matters. Adding it in the local-density form changes the joined (10) offset from 0.53 to 0.74 eV and the matched Anderson prediction from 0.84 to 0.94 eV, so the error of the rule falls from 0.31 to 0.20 eV. It also raises the gaps to about 6.0 and 5.1 eV and the (10) affinities to about 6.5 and 5.5 eV, so the comparison with ZnSe above applies only to the model without exchange. The effect of correlation was not sized.

Small energies matter when carriers cross a barrier thermally. At 300 K the thermal energy is 0.0259 eV. If the whole uncertainty enters the barrier height and the prefactor is held fixed, the spread of 0.063 eV changes a thermionic current by $\exp(0.063/0.0259)\simeq11$. The 0.31 eV error of the matched prediction would change it by about $10^5$.

For a calculated offset, the mean potentials should be aligned across a joined, relaxed supercell whose two interiors are bulk-like and free of a macroscopic field, and the bulk edges then added. A difference of affinities is a first guess, and it should name the facets from which it came. The numerical output below lists the values for both orientations.

\section*{Numbers as computed}
\begin{verbatim}
lattice constant: 4.00 angstrom
charge thickness in y: 3.00 angstrom
Gaussian widths, well and ion: 1.00, 0.75 angstrom
well depths, A and B: 17.0, 14.0 eV
plane-wave cutoff: 45.0 eV
A bulk edges from mean, valence and conduction: -0.310, 3.570 eV
B bulk edges from mean, valence and conduction: 0.363, 3.507 eV
bulk gaps, A and B: 3.880, 3.145 eV
(10) rows per slab: 7
(10) affinities, A and B: 2.879, 2.039 eV
(10) matched-facet Anderson offset: 0.840 eV
(10) rearranged-charge correction: -0.309 eV
(10) joined conduction offset: 0.531 eV
(10) joined mean-potential step A-B: -0.5933 eV
(10) step from row substitution: -0.5996 eV
(10) error of charge-moment relation: 0.00002 eV
(10) gap of joined supercell: 2.805 eV
(11) rows per slab: 9
(11) affinities, A and B: 2.846, 2.008 eV
(11) matched-facet Anderson offset: 0.838 eV
(11) rearranged-charge correction: -0.307 eV
(11) joined conduction offset: 0.531 eV
(11) joined mean-potential step A-B: -0.5936 eV
(11) step from row substitution: -0.6000 eV
(11) error of charge-moment relation: 0.00002 eV
(11) gap of joined supercell: 2.808 eV
affinity (10) minus (11), A: 0.032 eV
affinity (10) minus (11), B: 0.031 eV
Anderson offset, A(10) with B(10): 0.840 eV
Anderson offset, A(10) with B(11): 0.870 eV
Anderson offset, A(11) with B(10): 0.807 eV
Anderson offset, A(11) with B(11): 0.838 eV
spread of four Anderson offsets: 0.063 eV
change of matched Anderson offset, (10)-(11): 0.0016 eV
facet variation of joined offset: 0.0003 eV
joined (10) offset in atomic units: 0.01950 hartree
affinity change, thicker slab and larger basis: -0.0015 eV
test displacement of B end row into B: 0.10 angstrom
resulting change of B(11) affinity: 0.0011 eV
resulting change of joined (11) offset: 0.0215 eV
temperature and thermal energy: 300 K, 0.02585 eV
thermal current factor for Anderson spread: 11.4
doping and relative permittivity: 1.0e+17 cm^-3, 9.0
assumed band bending: 0.50 eV
depletion field: 0.142 MV/cm
band bending across 1 nm: 0.0142 eV
\end{verbatim}
